**Neck growth between two circular islands by edge diffusion**

The program examines the estimate $a^7=56BR^3t$ for the neck half-width $a$ between two touching islands of radius $R$, where $B$ is the edge-diffusion coefficient and $t$ is time. It asserts that the balance, integrated with the complete fillet geometry, approaches the exponent $1/7$ and the prefactor 56 at small necks. It also solves the full edge equation $V=-B\kappa_{ss}$, where $V$ is the outward edge velocity, $\kappa$ the curvature and $s$ the arc length. This solver is tested on the decay of an elliptical disturbance of a circle, on a coarser mesh, on a different starting neck and on the integrated tip velocity. Further assertions require the estimated width to lie within a factor of two of the simulated width at $a=0.1R$ and $0.2R$, and the simulated exponent between these necks to lie between 0.12 and 0.22. The output gives width ratios of 1.6 and 1.5, but simulated times 28 and 18 times the estimated ones. The simulated exponent is about 0.16, so the run supports the estimate as a rough guide to width and does not establish an exact one-seventh law.

## Program and output

```python
"""
Result under test: two touching circular islands of radius R, joined by edge
diffusion, have a neck half-width a estimated by a**7 = 56 B R**3 t.
B     : edge-diffusion coefficient (length^4/time), V = -B d2(kappa)/ds2
V     : outward normal velocity of the edge
kappa : edge curvature, positive where the island edge is concave
s     : arc length from the neck tip; theta : tangent angle, kappa = dtheta/ds
rho   : radius of the fillet tangent to both islands at the neck
The estimate is compared with a solution of the full edge equation.
Simulation units: R = 1, B = 1, so that time is in R^4/B.
"""
import numpy as np
from scipy import constants, sparse
from scipy.integrate import quad
from scipy.linalg import solve_banded


def fillet_radius(a):
    return a**2 / (2 * (1 - a))


def filled_area(a):
    """Area between both islands and the fillets at one neck end."""
    rho = fillet_radius(a)
    x_join = rho / (1 + rho)

    def strip(u):
        x = x_join * u**2
        fillet = a + x**2 / (rho + np.sqrt(rho**2 - x**2))
        wall = np.sqrt(2 * x - x**2)
        return (fillet - wall) * 2 * x_join * u

    return 2 * quad(strip, 0, 1, epsabs=0, epsrel=1e-9)[0]


def mesh_fractions(length, first_step, ratio):
    """Mesh fine at the neck tip, with spacing growing in proportion to s."""
    end = np.arcsinh(ratio * length / first_step)
    count = int(np.ceil(end / ratio))
    return np.sinh(np.linspace(0, end, count + 1)) / np.sinh(end)


def unit_shape(theta, step):
    """Positions, neck half-width and quarter area for unit edge length."""
    turn = np.diff(theta)
    middle = (theta[1:] + theta[:-1]) / 2
    chord = step * np.sinc(turn / (2 * np.pi))
    x = np.concatenate(([0], np.cumsum(chord * np.cos(middle))))
    y = np.concatenate(([0], np.cumsum(chord * np.sin(middle))))
    y = y - y[-1]
    area = np.sum(np.diff(x) * (y[1:] + y[:-1]) / 2)
    area -= np.sum(chord**2 * turn) / 12
    return x, y[0], area


def evolve(theta, frac, length, a_stop, t_stop, cfl, dt_max):
    """Semi-implicit edge diffusion; returns the history of the neck."""
    theta = theta.copy()
    step = np.diff(frac)
    node_step = (step[1:] + step[:-1]) / 2
    n = len(step)
    grad = sparse.diags([-1 / step, 1 / step], [0, 1], shape=(n, n + 1)).tocsc()
    node_grad = sparse.diags([-1 / node_step, 1 / node_step], [0, 1],
                             shape=(n - 1, n)).tocsc()
    fourth = (node_grad @ grad[:, 1:-1] @ node_grad @ grad).tocsc()
    inner = fourth[:, 1:-1]
    bands = np.zeros((5, n - 1))
    for k in range(-2, 3):
        diagonal = inner.diagonal(k)
        start = max(k, 0)
        bands[2 - k, start:start + len(diagonal)] = diagonal
    ends = (fourth[:, [0, n]] @ np.array([theta[0], theta[-1]])).ravel()
    x, a_unit, area_unit = unit_shape(theta, step)
    area = length**2 * area_unit
    time, a_from_velocity = 0.0, length * a_unit
    history = []
    for _ in range(40000):
        a = length * a_unit
        h = length * step
        kappa = np.diff(theta) / h
        kappa_s = np.diff(kappa) / (length * node_step)
        velocity = -np.diff(np.concatenate(([0], kappa_s, [0]))) / h
        total = np.concatenate(([0], np.cumsum(kappa * velocity * h)))
        tangential = (total - frac * total[-1])[1:-1]
        far = np.abs(kappa_s[length * frac[1:-1] > a])
        far_share = far.max() / np.abs(kappa_s).max()
        over = np.flatnonzero(theta > np.pi / 2)
        throat = x[over[-1] + 1] / x[over[0]] if len(over) else 1.0
        history.append((time, a, 1 / kappa[0], velocity[0], theta.max(),
                        far_share, throat, a_from_velocity))
        if a >= a_stop or time >= t_stop:
            return np.array(history).T
        assert x[1:].min() > 0, "gap pinched shut"
        limit = np.min(length * node_step / (np.abs(tangential) + 1e-300))
        dt = min(dt_max, cfl * limit)
        slope = (theta[2:] - theta[:-2]) / (h[1:] + h[:-1])
        right = theta[1:-1] + dt * (tangential * slope - ends / length**4)
        matrix = bands * (dt / length**4)
        matrix[2] += 1
        theta[1:-1] = solve_banded((2, 2), matrix, right, check_finite=False)
        a_from_velocity += dt * velocity[0]
        time += dt
        x, a_unit, area_unit = unit_shape(theta, step)
        length = np.sqrt(area / area_unit)
    raise AssertionError("step limit reached")


def coalesce(a_start, a_stop, points, ratio, cfl):
    rho = fillet_radius(a_start)
    join = np.arctan2(1, a_start + rho)
    length = rho * join + join + np.pi / 2
    frac = mesh_fractions(length, rho / points, ratio)
    s = frac * length
    theta = np.where(s < rho * join, s / rho, join - (s - rho * join))
    return evolve(theta, frac, length, a_stop, np.inf, cfl, 1e-3)


def at_neck(run, a, column):
    return np.interp(a, run[1], run[column])


# Fillet geometry and the balance integrated without small-neck expansion
for a in (0.05, 0.2):
    rho = fillet_radius(a)
    assert abs(np.hypot(1, a + rho) - (1 + rho)) < 1e-12
area_ratio = filled_area(0.01) / (0.01**3 / 3)
assert abs(area_ratio - 1) < 0.02
necks = np.geomspace(1e-4, 0.3, 500)
areas = np.array([filled_area(a) for a in necks])
mid_rho = fillet_radius(np.sqrt(necks[1:] * necks[:-1]))
balance_time = np.concatenate(([0], np.cumsum(np.diff(areas) * mid_rho**2 / 2)))


def balance_at(a):
    return np.exp(np.interp(np.log(a), np.log(necks[1:]),
                            np.log(balance_time[1:])))


def exponent(a1, a2, t1, t2):
    return np.log(a2 / a1) / np.log(t2 / t1)


p_small = exponent(0.002, 0.01, balance_at(0.002), balance_at(0.01))
p_balance = exponent(0.1, 0.2, balance_at(0.1), balance_at(0.2))
assert abs(p_small - 1 / 7) < 0.002
assert abs(balance_at(0.005) / (0.005**7 / 56) - 1) < 0.03

# Solver check: an elliptical disturbance of a circle decays at 12 B/R^4
frac = mesh_fractions(np.pi / 2, 0.02, 0.01)
sigma = frac * np.pi / 2
circle = evolve(-sigma + 0.002 * np.sin(2 * sigma), frac, np.pi / 2,
                np.inf, 0.08, 0.2, 2e-4)
decay = -np.log((circle[1][-1] - 1) / (circle[1][0] - 1)) / circle[0][-1]
assert abs(decay / 12 - 1) < 0.03

# Full coalescence, with a coarser run and a run from another starting neck
fine = coalesce(0.04, 0.3, 20, 0.025, 0.2)
coarse = coalesce(0.04, 0.21, 12, 0.04, 0.2)
other = coalesce(0.05, 0.21, 12, 0.04, 0.2)
t10, t20, t30 = (at_neck(fine, a, 0) for a in (0.1, 0.2, 0.2999))
mesh_change = at_neck(coarse, 0.2, 0) / t20 - 1
start_change = at_neck(other, 0.2, 0) / at_neck(coarse, 0.2, 0) - 1
assert abs(mesh_change) < 0.10      # first-order time steps
assert abs(start_change) < 0.10     # finite starting neck
velocity_error = at_neck(fine, 0.2, 7) / 0.2 - 1
assert abs(velocity_error) < 0.05   # first-order time steps
p_early = exponent(0.1, 0.2, t10, t20)
p_late = exponent(0.2, 0.2999, t20, t30)
assert 0.12 < p_early < 0.22
time_ratio10 = t10 / (0.1**7 / 56)
time_ratio20 = t20 / (0.2**7 / 56)
for ratio in (time_ratio10, time_ratio20):
    assert 0.5 < ratio**(1 / 7) < 2  # an estimate of the width within 2
far10 = at_neck(fine, 0.1, 5)
assert far10 < 0.2                  # filling atoms come from nearby edge

# Worked example: round, roughly typical values for a close-packed metal
R, T, spacing = 200.0, 300.0, 0.29              # nm, K, nm
stiffness, barrier, attempt = 0.5, 0.65, 1e13   # eV/nm, eV, 1/s
terrace_barrier, barrier_error = 0.80, 0.05     # eV
kT = constants.k * T / constants.e
atom_area = np.sqrt(3) / 2 * spacing**2
edge_transport = attempt * spacing * np.exp(-barrier / kT)
B = edge_transport * atom_area**2 * stiffness / kT
unit_time = R**4 / B
terrace_transport = (attempt * spacing**2 / atom_area
                     * np.exp(-terrace_barrier / kT))
exchange_length = edge_transport / terrace_transport
cutoff = np.sqrt(2 * R * spacing)

print(f"Filled area / (a^3/3R) at a = 0.01 R: {area_ratio:.4f}")
print(f"Balance exponent, a = 0.002-0.01 R: {p_small:.4f}")
print(f"Balance exponent, a = 0.1-0.2 R: {p_balance:.4f}")
print(f"One-seventh: {1/7:.4f}; two-elevenths: {2/11:.4f}")
print(f"Ellipse decay rate (theory 12): {decay:.3f} B/R^4")
print(f"Simulation starts at a = {fine[1][0]:.4f} R")
print(f"Mesh points, steps in fine run: 20 per rho, {fine.shape[1]-1}")
print(f"Time change, coarser mesh: {100*mesh_change:.2f} %")
print(f"Time change, start 0.05 R: {100*start_change:.2f} %")
print(f"Neck from tip velocity, error: {100*velocity_error:.2f} %")
print(f"Simulated exponent, a = 0.1-0.2 R: {p_early:.4f}")
print(f"Simulated exponent, a = 0.2-0.3 R: {p_late:.4f}")
for a, ratio in ((0.1, time_ratio10), (0.2, time_ratio20)):
    print(f"At a = {a} R: simulated/estimated time {ratio:.2f}")
    print(f"  estimated/simulated width, same time {ratio**(1/7):.3f}")
    print(f"  tip radius/fillet radius "
          f"{at_neck(fine, a, 2)/fillet_radius(a):.3f}")
    print(f"  tip speed/estimated speed {at_neck(fine, a, 3)*a**6/8:.3f}")
    print(f"  largest wall angle {np.degrees(at_neck(fine, a, 4)):.1f} deg")
    print(f"  gap throat/bulb width {at_neck(fine, a, 6):.3f}")
    print(f"  flux from beyond a, share {at_neck(fine, a, 5):.4f}")
print(f"Island radius {R:.0f} nm, temperature {T:.0f} K")
print(f"Spacing {spacing} nm, stiffness {stiffness} eV/nm")
print(f"Edge barrier {barrier} eV, attempt rate {attempt:.0e} 1/s")
print(f"Thermal energy {kT:.5f} eV, atom area {atom_area:.5f} nm^2")
print(f"Edge transport D_e c_e: {edge_transport:.2f} nm/s")
print(f"Edge coefficient B: {B:.3f} nm^4/s")
print(f"Time unit R^4/B: {unit_time:.3e} s")
for a, simulated in ((0.1, t10), (0.2, t20)):
    rho = R * fillet_radius(a)
    g = atom_area * stiffness / (rho * kT)
    rough = np.sqrt(kT * a * R / (12 * stiffness))
    print(f"Neck half-width {a*R:.0f} nm: gap {a*a*R:.2f} nm, rho {rho:.2f} nm")
    print(f"  estimated time {a**7/56*unit_time:.3g} s")
    print(f"  simulated time {simulated*unit_time:.3g} s")
    print(f"  Gibbs-Thomson exponent {g:.3f}, flux factor {-np.expm1(-g)/g:.3f}")
    print(f"  terrace/edge transport over rho {rho/exchange_length:.4f}")
    print(f"  thermal edge roughness {rough:.3f} nm")
print(f"Neck half-width where rho is one atom: {cutoff:.1f} nm")
print(f"Terrace barrier {terrace_barrier:.2f} eV, "
      f"exchange length {exchange_length:.1f} nm")
print(f"Tenfold stiffness changes width by factor {10**(1/7):.3f}")
shift = np.exp(barrier_error / kT)
print(f"Barrier error {barrier_error} eV: time factor {shift:.2f}, "
      f"width factor {shift**(1/7):.3f}")
print("no test failed")
```

Running it gives:

```
Filled area / (a^3/3R) at a = 0.01 R: 1.0032
Balance exponent, a = 0.002-0.01 R: 0.1426
Balance exponent, a = 0.1-0.2 R: 0.1361
One-seventh: 0.1429; two-elevenths: 0.1818
Ellipse decay rate (theory 12): 11.950 B/R^4
Simulation starts at a = 0.0400 R
Mesh points, steps in fine run: 20 per rho, 3198
Time change, coarser mesh: -2.86 %
Time change, start 0.05 R: -1.77 %
Neck from tip velocity, error: 0.30 %
Simulated exponent, a = 0.1-0.2 R: 0.1574
Simulated exponent, a = 0.2-0.3 R: 0.1549
At a = 0.1 R: simulated/estimated time 28.30
  estimated/simulated width, same time 1.612
  tip radius/fillet radius 2.038
  tip speed/estimated speed 0.038
  largest wall angle 98.4 deg
  gap throat/bulb width 0.804
  flux from beyond a, share 0.0265
At a = 0.2 R: simulated/estimated time 18.06
  estimated/simulated width, same time 1.512
  tip radius/fillet radius 1.671
  tip speed/estimated speed 0.061
  largest wall angle 86.4 deg
  gap throat/bulb width 1.000
  flux from beyond a, share 0.1658
Island radius 200 nm, temperature 300 K
Spacing 0.29 nm, stiffness 0.5 eV/nm
Edge barrier 0.65 eV, attempt rate 1e+13 1/s
Thermal energy 0.02585 eV, atom area 0.07283 nm^2
Edge transport D_e c_e: 34.90 nm/s
Edge coefficient B: 3.581 nm^4/s
Time unit R^4/B: 4.468e+08 s
Neck half-width 20 nm: gap 2.00 nm, rho 1.11 nm
  estimated time 0.798 s
  simulated time 22.6 s
  Gibbs-Thomson exponent 1.268, flux factor 0.567
  terrace/edge transport over rho 0.0134
  thermal edge roughness 0.294 nm
Neck half-width 40 nm: gap 8.00 nm, rho 5.00 nm
  estimated time 102 s
  simulated time 1.84e+03 s
  Gibbs-Thomson exponent 0.282, flux factor 0.871
  terrace/edge transport over rho 0.0601
  thermal edge roughness 0.415 nm
Neck half-width where rho is one atom: 10.8 nm
Terrace barrier 0.80 eV, exchange length 83.1 nm
Tenfold stiffness changes width by factor 1.389
Barrier error 0.05 eV: time factor 6.92, width factor 1.318
no test failed
```
